# Noise and fixed-parameter errors in conductivities fitted to thermoreflectance phases: a program that tests the result

```python
# Result under test: parameters x fitted by least squares to thermoreflectance
# phases, with other parameters p held at uncertain values, have the covariance
#   cov(x) = A Sy A^T + B Sp B^T,  A = (Jx^T W Jx)^-1 Jx^T W,  B = -A Jp,
# and cov(x, p) = B Sp. Sy: noise covariance; Sp: covariance of the fixed values;
# Jx, Jp: derivatives of the phase; W: weight matrix of the fit.
# All parameters enter as logarithms, so covariances are fractional.
# Fitted: kz, kr (substrate conductivities), G (interface conductance).
# Fixed: h, Cm, km (film thickness, heat capacity, conductivity),
#        Cs (substrate heat capacity), w (rms of pump and probe 1/e^2 radii).
# SI units throughout; time factor exp(+i omega t).
import numpy as np
from scipy.integrate import quad
from scipy.linalg import solve_banded

names = ["kz", "kr", "G", "h", "Cm", "Cs", "km", "w"]
units = ["W/m/K", "W/m/K", "W/m^2/K", "m", "J/m^3/K", "J/m^3/K", "W/m/K", "m"]
nominal = np.array([5.0, 20.0, 3.0e7, 80e-9, 2.5e6, 2.0e6, 150.0, 3.0e-6])
sigma_p = np.array([0.02, 0.02, 0.02, 0.05, 0.02])
sigma_y = np.deg2rad(0.1)
freqs = np.geomspace(2.0e4, 5.0e7, 25)
nx, npar, ny = 3, 5, len(freqs)


def impedance(k, omega, values):
    """Surface temperature per unit surface flux at radial wavenumber k."""
    kz, kr, G, h, Cm, Cs, km, w = values
    below = 1 / np.sqrt(kz * (kr * k**2 + 1j * omega * Cs)) + 1 / G
    q = np.sqrt(k**2 + 1j * omega * Cm / km)
    t = np.tanh(q * h)
    return (below + t / (km * q)) / (1 + km * q * t * below)


def make_nodes(n):
    """Quadrature for u = k*w on [0, 12], with u = 12 v^2."""
    s, weight = np.polynomial.legendre.leggauss(n)
    v = 0.5 * (s + 1)
    u = 12 * v**2
    return u, 0.5 * weight * 24 * v * u * np.exp(-u**2 / 4) / (2 * np.pi)


standard_nodes = make_nodes(64)


def response(f, values, nodes=standard_nodes):
    u, weight = nodes
    w = values[7]
    omega = 2 * np.pi * np.atleast_1d(f)[:, None]
    return impedance(u[None, :] / w, omega, values) @ weight / w**2


def phase(logs, nodes=standard_nodes):
    """Phases for logarithmic deviations of all eight parameters."""
    return np.angle(response(freqs, nominal * np.exp(logs), nodes))


def jacobian(func, x, step=1e-4):
    columns = []
    for i in range(len(x)):
        d = np.zeros(len(x))
        d[i] = step
        columns.append((func(x + d) - func(x - d)) / (2 * step))
    return np.array(columns).T


def minimise(residual, start, tol):
    """Full nonlinear least squares, derivatives renewed at each iteration."""
    x = np.array(start, dtype=float)
    for _ in range(40):
        J = jacobian(residual, x)
        step = -np.linalg.lstsq(J, residual(x), rcond=None)[0]
        x = x + np.clip(step, -0.5, 0.5)
        if np.max(np.abs(step)) < tol:
            return x
    raise RuntimeError("fit did not converge")


def fit(y, p0, tol=1e-9):
    return minimise(lambda x: phase(np.concatenate([x, p0])) - y,
                    np.zeros(nx), tol)


def joint_fit(y, p0, tol=1e-9):
    """Fit all parameters, with Gaussian priors on the uncertain ones."""
    def residual(z):
        return np.concatenate([(phase(z) - y) / sigma_y,
                               (z[nx:] - p0) / sigma_p])
    return minimise(residual, np.concatenate([np.zeros(nx), p0]), tol)[:nx]


# --- Thermal model: layered impedance against a finite-volume solution
def finite_volume_impedance(k, omega, values):
    kz, kr, G, h, Cm, Cs, km, w = values
    n_film, n_sub, depth = 100, 4000, 8.0e-6
    n = n_film + n_sub
    film = np.arange(n) < n_film
    dz = np.where(film, h / n_film, depth / n_sub)
    half = dz / (2 * np.where(film, km, kz))
    resistance = half[:-1] + half[1:]
    resistance[n_film - 1] += 1 / G
    link = 1 / resistance
    diagonal = dz * np.where(film, km * k**2 + 1j * omega * Cm,
                             kr * k**2 + 1j * omega * Cs)
    diagonal[:-1] += link
    diagonal[1:] += link
    bands = np.zeros((3, n), dtype=complex)
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    source = np.zeros(n, dtype=complex)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)[0] + half[0]


test_k, test_omega = 1 / nominal[7], 2 * np.pi * 5e6
z_formula = impedance(test_k, test_omega, nominal)
z_volume = finite_volume_impedance(test_k, test_omega, nominal)
layer_error = abs(z_volume / z_formula - 1)
assert layer_error < 2e-4

# --- Spot averaging: uniform isotropic half-space, integral in real space
kappa, heat, spot = 5.0, 2.0e6, nominal[7]
uniform = np.array([kappa, kappa, 1e20, 80e-9, heat, heat, kappa, spot])
decay = np.sqrt(1j * 2 * np.pi * 1e6 * heat / kappa) * spot
real_part = quad(lambda s: (np.exp(-decay * s - s**2)).real, 0, 8,
                 epsabs=1e-12, limit=200)[0]
imag_part = quad(lambda s: (np.exp(-decay * s - s**2)).imag, 0, 8,
                 epsabs=1e-12, limit=200)[0]
h_real_space = (real_part + 1j * imag_part) / (np.pi * kappa * spot)
spot_error = abs(response(1e6, uniform)[0] / h_real_space - 1)
assert spot_error < 1e-6

zero = np.zeros(nx + npar)
true_phase = phase(zero)
assert np.max(np.abs(true_phase - phase(zero, make_nodes(256)))) < 1e-6

# --- Linearised propagation
J = jacobian(phase, zero)
Jx, Jp = J[:, :nx], J[:, nx:]
singular = np.linalg.svd(Jx, compute_uv=False)
A = np.linalg.solve(Jx.T @ Jx, Jx.T)      # equal weights: uniform noise
B = -A @ Jp
Sy, Sp = sigma_y**2 * np.eye(ny), np.diag(sigma_p**2)
cov_noise = A @ Sy @ A.T
cov_fixed = B @ Sp @ B.T
cov_x = cov_noise + cov_fixed
cov_all = np.block([[cov_x, B @ Sp], [(B @ Sp).T, Sp]])

# --- B against differences of complete nonlinear refits
refit_B = np.zeros((nx, npar))
for j in range(npar):
    d = np.zeros(npar)
    d[j] = 3e-4
    refit_B[:, j] = (fit(true_phase, d) - fit(true_phase, -d)) / 6e-4
B_error = np.max(np.abs(refit_B - B))
assert B_error < 1e-3

# --- Exact scaling laws, tested by refits with 5% changes
s = np.log(1.05)
shift_heat = fit(true_phase, s * np.array([0, 1, 1, 1, 0]))
shift_length = fit(true_phase, s * np.array([1, 0, 0, 2, 1]))
assert np.allclose(shift_heat / s, [1, 1, 1], atol=1e-5)
assert np.allclose(shift_length / s, [2, 2, 1], atol=1e-5)


# --- Covariances from nonlinear fits over a balanced set of small errors
def covariance_from_fits(fitter, scale):
    """Errors +-sqrt(n)*scale*sigma along each axis have covariance
    scale^2 * diag(sigma^2) exactly; returns cov(x, p0) / scale^2."""
    sig = np.concatenate([np.full(ny, sigma_y), sigma_p])
    n = len(sig)
    rows = []
    for i in range(n):
        for sign in (1, -1):
            e = np.zeros(n)
            e[i] = sign * np.sqrt(n) * scale * sig[i]
            rows.append(np.concatenate([fitter(true_phase + e[:ny], e[ny:]),
                                        e[ny:]]))
    rows = np.array(rows)
    rows = rows - rows.mean(axis=0)
    return rows.T @ rows / len(rows) / scale**2


def mismatch(found, predicted):
    d = np.sqrt(np.diag(predicted))
    return np.max(np.abs(found - predicted) / np.outer(d, d))


error_plain = mismatch(covariance_from_fits(fit, 1e-2), cov_all)
assert error_plain < 3e-3

# --- Best weight, and the joint fit with priors
W_best = np.linalg.inv(Sy + Jp @ Sp @ Jp.T)
cov_best = np.linalg.inv(Jx.T @ W_best @ Jx)
found_joint = covariance_from_fits(joint_fit, 1e-3)[:nx, :nx]
error_joint = mismatch(found_joint, cov_best)
assert error_joint < 1e-2
rng = np.random.default_rng(7)
competitors = [np.ones(ny)] + [rng.uniform(0.05, 1, ny) for _ in range(50)]
for weight in competitors:
    Aw = np.linalg.solve(Jx.T @ (weight[:, None] * Jx), Jx.T * weight)
    cov_w = Aw @ (Sy + Jp @ Sp @ Jp.T) @ Aw.T
    excess = np.linalg.eigvalsh(cov_w - cov_best)
    assert excess[0] > -1e-8 * np.trace(cov_w)

# --- Random errors of full size: how good is linearisation here?
draws = 400
sample = []
for _ in range(draws):
    noise = sigma_y * rng.standard_normal(ny)
    offset = sigma_p * rng.standard_normal(npar)
    sample.append(fit(true_phase + noise, offset, tol=1e-6))
sample = np.array(sample)
std_x = np.sqrt(np.diag(cov_x))
std_ratio = sample.std(axis=0, ddof=1) / std_x
assert np.all(np.abs(std_ratio - 1) < 0.25)


# --- Printed results
def row(values, form="9.3f"):
    return " ".join(format(v, form) for v in values)


def rms_deg(v):
    return np.rad2deg(np.sqrt(np.mean(v**2)))


print("Parameters (value, unit, assumed 1-sigma in %)")
for i, name in enumerate(names):
    note = "fitted" if i < nx else f"{100 * sigma_p[i - nx]:.0f} %"
    print(f"  {name:3s} {nominal[i]:.3g} {units[i]}, {note}")
print(f"Phase noise {np.rad2deg(sigma_y):.2f} deg, {ny} frequencies, "
      f"{freqs[0]/1e3:.0f} kHz to {freqs[-1]/1e6:.0f} MHz")
print("f (MHz), phase (deg), d phase/d ln(kz, kr, G) (deg)")
for i in (0, 6, 12, 18, 24):
    print(f"  {freqs[i]/1e6:8.4f} {np.rad2deg(true_phase[i]):8.2f}",
          row(np.rad2deg(Jx[i])))
print("Singular values of Jx (rad):", row(singular, ".4f"))
print("B = d ln(kz, kr, G)/d ln(fixed parameter)")
for j in range(npar):
    print(f"  {names[nx + j]:3s}", row(B[:, j]))
print("1-sigma error of one fixed value: shift of kz, kr, G (%);"
      " rms phase change (deg) before, after refit")
for j in range(npar):
    d = np.zeros(npar)
    d[j] = sigma_p[j]
    before = phase(np.concatenate([np.zeros(nx), d])) - true_phase
    after = phase(np.concatenate([fit(true_phase, d), d])) - true_phase
    print(f"  {names[nx + j]:3s}", row(100 * B[:, j] * sigma_p[j], "8.2f"),
          f"; {rms_deg(before):.4f} {rms_deg(after):.4f}")
print("Standard deviations of kz, kr, G (%)")
print("  noise only       ", row(100 * np.sqrt(np.diag(cov_noise))))
print("  fixed values only", row(100 * np.sqrt(np.diag(cov_fixed))))
print("  total            ", row(100 * std_x))
print("  100 repeats      ",
      row(100 * np.sqrt(np.diag(cov_noise / 100 + cov_fixed))))
print("  best weight      ", row(100 * np.sqrt(np.diag(cov_best))))
print("Total covariance of ln(kz, kr, G) (units of 1e-4)")
for line in cov_x:
    print("  ", row(1e4 * line))
corr = cov_x / np.outer(std_x, std_x)
print("Correlations kz-kr, kz-G, kr-G:",
      row([corr[0, 1], corr[0, 2], corr[1, 2]], ".3f"))
absolute = nominal[:nx] * std_x
print(f"1-sigma: kz {absolute[0]:.3f} W/m/K, kr {absolute[1]:.3f} W/m/K, "
      f"G {absolute[2]/1e6:.3f} MW/m^2/K")
for label, up, down in (("kr/kz", 1, 0), ("kz/Cs", 0, 5)):
    g = np.zeros(nx + npar)
    g[up], g[down] = 1, -1
    full = 100 * np.sqrt(g @ cov_all @ g)
    dropped = 100 * np.sqrt(g**2 @ np.diag(cov_all))
    print(f"{label}: 1-sigma {full:.3f} %, covariance ignored {dropped:.3f} %")
print(f"Relative errors: layers {layer_error:.1e}, spot {spot_error:.1e}")
print(f"Refits: error in B {B_error:.1e}, covariance {error_plain:.1e}, "
      f"joint fit {error_joint:.1e}")
print(f"{draws} full-size random fits: std/linear std", row(std_ratio, ".3f"))
print("  mean shift of ln(kz, kr, G) (%)", row(100 * sample.mean(axis=0)))
print("finished without a failed check")
```

Printed output:

```
Parameters (value, unit, assumed 1-sigma in %)
  kz  5 W/m/K, fitted
  kr  20 W/m/K, fitted
  G   3e+07 W/m^2/K, fitted
  h   8e-08 m, 2 %
  Cm  2.5e+06 J/m^3/K, 2 %
  Cs  2e+06 J/m^3/K, 2 %
  km  150 W/m/K, 5 %
  w   3e-06 m, 2 %
Phase noise 0.10 deg, 25 frequencies, 20 kHz to 50 MHz
f (MHz), phase (deg), d phase/d ln(kz, kr, G) (deg)
    0.0200    -7.45     0.713     3.320    -0.564
    0.1414   -15.41     1.263     4.743    -1.580
    1.0000   -26.88     3.058     3.593    -3.710
    7.0711   -42.08     6.436     0.722    -1.600
   50.0000   -68.99     3.002     0.009     7.390
Singular values of Jx (rad): 0.3959 0.3019 0.1760
B = d ln(kz, kr, G)/d ln(fixed parameter)
  h       1.906    -0.029     0.917
  Cm      2.879    -0.081     0.933
  Cs     -1.000     1.000     0.000
  km     -0.879     0.081     0.067
  w       1.853     1.867    -0.051
1-sigma error of one fixed value: shift of kz, kr, G (%); rms phase change (deg) before, after refit
  h       3.81    -0.06     1.83 ; 0.1528 0.0030
  Cm      5.76    -0.16     1.87 ; 0.2227 0.0109
  Cs     -2.00     2.00     0.00 ; 0.0744 0.0000
  km     -4.40     0.41     0.33 ; 0.1677 0.0282
  w       3.71     3.73    -0.10 ; 0.2257 0.0237
Standard deviations of kz, kr, G (%)
  noise only            0.598     0.820     0.694
  fixed values only     9.205     4.258     2.640
  total                 9.224     4.336     2.730
  100 repeats           9.205     4.259     2.641
  best weight           6.841     3.945     2.718
Total covariance of ln(kz, kr, G) (units of 1e-4)
      85.085     6.662    15.815
       6.662    18.805    -0.351
      15.815    -0.351     7.452
Correlations kz-kr, kz-G, kr-G: 0.167 0.628 -0.030
1-sigma: kz 0.461 W/m/K, kr 0.867 W/m/K, G 0.819 MW/m^2/K
kr/kz: 1-sigma 9.517 %, covariance ignored 10.193 %
kz/Cs: 1-sigma 9.853 %, covariance ignored 9.439 %
Relative errors: layers 3.0e-06, spot 6.7e-14
Refits: error in B 7.5e-08, covariance 9.5e-07, joint fit 4.6e-09
400 full-size random fits: std/linear std 0.936 1.052 0.998
  mean shift of ln(kz, kr, G) (%)     0.614    -0.050     0.107
finished without a failed check
```
